# Blind-Sphere Radii for Proton and Carbon-13 Detection near a Paramagnetic Ion: test program

```python
"""
Blind sphere around a paramagnetic ion.

Result under test: the extra line width of a nucleus at distance r from the ion
is gamma^2 F / (pi r^6), so the radius inside which it exceeds a chosen width is
    r_blind = [gamma^2 F / (pi width)]^(1/6),
and r_blind(13C)/r_blind(1H) = k^(1/3), k = gamma_C/gamma_H, when F is equal.
For unequal F, with the sum and difference of the electron and nuclear
frequencies both replaced by the electron frequency omega_S, the ratio lies
between k^(1/3) and
    [k (a+k)/(1+a k)]^(1/3), a = sqrt(7)/2.
F holds a part from the fluctuating electron spin (correlation time tau_c) and a
Curie part from its thermal mean moment (correlation time tau_r).
gamma: nuclear gyromagnetic ratio; S, g: electron spin and g factor; B0: field.
All internal quantities are in SI units.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

hbar, k_B = const.hbar, const.k
mu_B = const.physical_constants["Bohr magneton"][0]
mu_N = const.physical_constants["nuclear magneton"][0]
dipole_const = const.mu_0 / (4 * np.pi)

# Inputs: model parameters and the tabulated 13C moment
S, g = 2.5, 2.0
B0, temperature = 14.0, 300.0
tau_r, T_e = 10e-9, 2.5e-9
width_limit = 50.0
moment_13C = 0.7024                       # in nuclear magnetons, spin 1/2
gamma_H = const.physical_constants["proton gyromag. ratio"][0]
gamma_C = moment_13C * mu_N / (0.5 * hbar)
k = gamma_C / gamma_H
tau_c = 1 / (1 / tau_r + 1 / T_e)
omega_S = g * mu_B * B0 / hbar
angstrom = 1e-10


# ---------- derived formulas ----------
def bracket(gamma, tau):
    return (4 * tau + 3 * tau / (1 + (gamma * B0 * tau) ** 2)
            + 13 * tau / (1 + (omega_S * tau) ** 2))


def spin_rate(gamma, tau, r, spin=S):
    return ((dipole_const * gamma * g * mu_B) ** 2 * spin * (spin + 1)
            / 15 / r ** 6 * bracket(gamma, tau))


curie_moment = g ** 2 * mu_B ** 2 * S * (S + 1) * B0 / (3 * k_B * temperature)


def curie_rate(gamma, tau, r):
    return ((dipole_const * gamma * curie_moment) ** 2 / 5 / r ** 6
            * (4 * tau + 3 * tau / (1 + (gamma * B0 * tau) ** 2)))


def formula_radius(gamma, width):
    rate_at_one_metre = spin_rate(gamma, tau_c, 1.0) + curie_rate(gamma, tau_r, 1.0)
    return (rate_at_one_metre / (np.pi * width)) ** (1 / 6)


# ---------- independent calculations ----------
# Quadrature over directions, exact for the polynomials that occur
nodes, node_weights = np.polynomial.legendre.leggauss(4)
phis = 2 * np.pi * np.arange(8) / 8
directions = np.array([[np.sqrt(1 - c * c) * np.cos(p),
                        np.sqrt(1 - c * c) * np.sin(p), c]
                       for c in nodes for p in phis])
weights = np.repeat(node_weights / 2, 8) / 8
D = 3 * np.einsum("qa,qb->qab", directions, directions) - np.eye(3)


def spin_matrices(spin):
    m = np.arange(spin, -spin - 1, -1)
    plus = np.diag(np.sqrt(spin * (spin + 1) - m[1:] * (m[1:] + 1)), 1)
    return [(plus + plus.T) / 2, (plus - plus.T) / 2j, np.diag(m)]


def commutator(x, y):
    return x @ y - y @ x


def commutator_rate(gamma, tau, r, spin=S):
    """Decay rate of nuclear I+ from the second-order double commutator."""
    dim = int(2 * spin + 1)
    nucleus = [np.kron(x, np.eye(dim)) for x in spin_matrices(0.5)]
    electron = [np.kron(np.eye(2), x) for x in spin_matrices(spin)]
    energy = np.real(np.diag(-gamma * B0 * nucleus[2] + omega_S * electron[2]))
    gaps = energy[:, None] - energy[None, :]
    time_integral = tau / (1 + 1j * gaps * tau)
    raising = nucleus[0] + 1j * nucleus[1]
    norm = np.trace(raising.conj().T @ raising)
    strength = dipole_const * gamma * g * mu_B / r ** 3
    products = [[nucleus[a] @ electron[b] for b in range(3)] for a in range(3)]
    total = 0
    for weight, tensor in zip(weights, D):
        V = strength * sum(tensor[a, b] * products[a][b]
                           for a in range(3) for b in range(3))
        double = commutator(V, commutator(V * time_integral, raising))
        total += weight * np.trace(raising.conj().T @ double) / norm
    return total.real


def diffusion_rate(gamma, tau, r, moment):
    """Decay rate of precession: Bloch equation plus rotational diffusion,
    with a fixed moment along the field and angular functions of rank 0 and 2."""
    x, y, z = directions.T
    functions = np.array([np.ones_like(x), np.sqrt(15) * x * y,
                          np.sqrt(15) * y * z, np.sqrt(15) * z * x,
                          np.sqrt(15) / 2 * (x * x - y * y),
                          np.sqrt(5) / 2 * (3 * z * z - 1)])
    size = dipole_const * gamma * moment / r ** 3
    wx, wy, wz = [size * np.einsum("q,iq,q,jq->ij", weights, functions,
                                   D[:, a, 2], functions) for a in range(3)]
    wz = wz + gamma * B0 * np.eye(6)
    damp = -np.diag([0.0] + [1 / tau] * 5)
    generator = np.block([[damp, wz, -wy], [-wz, damp, wx], [wy, -wx, damp]])
    values = np.linalg.eigvals(generator)
    precessing = values[values.imag > gamma * B0 / 2]
    return np.min(-precessing.real)


# Angular averages
zz_average = weights @ D[:, 2, 2] ** 2
zx_average = weights @ D[:, 2, 0] ** 2
assert abs(zz_average - 4 / 5) < 1e-12
assert abs(zx_average - 3 / 5) < 1e-12

# Electron-spin rate; tolerance covers omega_S +- omega_I taken as omega_S
for spin in (0.5, 2.5):
    for gamma in (gamma_H, gamma_C):
        for tau in (2e-13, 1e-12, 3e-10, tau_c):
            numerical = commutator_rate(gamma, tau, 1e-9, spin)
            assert abs(numerical / spin_rate(gamma, tau, 1e-9, spin) - 1) < 3e-3

# Mean moment; tolerance covers the onset of saturation
levels = np.arange(-S, S + 1)
populations = np.exp(-g * mu_B * B0 * levels / (k_B * temperature))
populations /= populations.sum()
boltzmann_moment = -g * mu_B * (populations @ levels)
assert abs(boltzmann_moment / curie_moment - 1) < 5e-3

# Curie rate
for gamma in (gamma_H, gamma_C):
    for tau in (3e-10, 1e-9, tau_r):
        numerical = diffusion_rate(gamma, tau, 5e-10, curie_moment)
        assert abs(numerical / curie_rate(gamma, tau, 5e-10) - 1) < 2e-3


# Blind radii by root search on the independently computed widths
def searched_radius(gamma, width):
    def excess(r):
        rate = (commutator_rate(gamma, tau_c, r)
                + diffusion_rate(gamma, tau_r, r, boltzmann_moment))
        return np.log(rate / (np.pi * width))
    return brentq(excess, 5e-10, 2.5e-9, xtol=1e-14)


r_H = formula_radius(gamma_H, width_limit)
r_C = formula_radius(gamma_C, width_limit)
search_H = searched_radius(gamma_H, width_limit)
search_C = searched_radius(gamma_C, width_limit)
assert abs(search_H / r_H - 1) < 1e-3
assert abs(search_C / r_C - 1) < 1e-3


# Cube-root law in the slow and fast limits, again by root search
def spin_only_radius(gamma, tau):
    return brentq(lambda r: np.log(commutator_rate(gamma, tau, r)
                                   / (np.pi * width_limit)),
                  1e-10, 1e-8, xtol=1e-14)


ideal_ratio = k ** (1 / 3)
slow_ratio = spin_only_radius(gamma_C, 1e-6) / spin_only_radius(gamma_H, 1e-6)
fast_ratio = spin_only_radius(gamma_C, 5e-12) / spin_only_radius(gamma_H, 5e-12)
assert abs(slow_ratio / ideal_ratio - 1) < 1e-3
assert abs(fast_ratio / ideal_ratio - 1) < 1e-3

# Largest deviation from the cube-root law, by scanning the correlation time
a = np.sqrt(7) / 2
upper_ratio = (k * (a + k) / (1 + a * k)) ** (1 / 3)
tau_scan = np.logspace(-14, -5, 20001)
scan = ideal_ratio * (bracket(gamma_C, tau_scan)
                      / bracket(gamma_H, tau_scan)) ** (1 / 6)
worst_phase = gamma_H * B0 * tau_scan[np.argmax(scan)]
assert abs(scan.max() / upper_ratio - 1) < 1e-5
assert scan.min() > ideal_ratio * (1 - 1e-9)
assert abs(worst_phase / np.sqrt(np.sqrt(7) / (2 * k)) - 1) < 5e-3
actual_ratio = r_C / r_H
assert ideal_ratio < search_C / search_H < upper_ratio

# Threshold changes: twice the width, and equal width in ppm
double_ratio = searched_radius(gamma_H, 2 * width_limit) / search_H
assert abs(double_ratio - 2 ** (-1 / 6)) < 1e-4
r_C_ppm = searched_radius(gamma_C, k * width_limit)
ppm_ratio = r_C_ppm / search_H
assert abs(ppm_ratio / (actual_ratio * k ** (-1 / 6)) - 1) < 1e-3


def total_width(gamma, r):
    return (spin_rate(gamma, tau_c, r) + curie_rate(gamma, tau_r, r)) / np.pi


# Weak-field condition: rms secular frequency times correlation time
def weakness(gamma, r):
    spin_part = (dipole_const * gamma * g * mu_B / r ** 3
                 * np.sqrt(zz_average * S * (S + 1) / 3) * tau_c)
    mean_part = (dipole_const * gamma * curie_moment / r ** 3
                 * np.sqrt(zz_average) * tau_r)
    return max(spin_part, mean_part)


assert weakness(gamma_H, r_H) < 0.01 and weakness(gamma_C, r_C) < 0.01
mean_square_share = (curie_moment / (g * mu_B)) ** 2 / (S * (S + 1) / 3)
assert mean_square_share < 0.02

print(f"Electron spin S = {S:.1f}, g = {g:.1f}")
print(f"Field B0 = {B0:.1f} T")
print(f"Temperature = {temperature:.0f} K")
print(f"Tumbling time tau_r = {tau_r*1e9:.1f} ns")
print(f"Electron relaxation time T_e = {T_e*1e9:.1f} ns")
print(f"Combined correlation time tau_c = {tau_c*1e9:.2f} ns")
print(f"Allowed extra full width = {width_limit:.0f} Hz")
print(f"13C moment (input) = {moment_13C:.4f} nuclear magnetons")
print(f"gamma 1H = {gamma_H:.4e} rad/s/T")
print(f"gamma 13C = {gamma_C:.4e} rad/s/T")
print(f"gamma ratio k = {k:.4f}")
print(f"omega_H tau_c = {gamma_H*B0*tau_c:.3f}")
print(f"omega_C tau_c = {gamma_C*B0*tau_c:.3f}")
print(f"omega_S tau_c = {omega_S*tau_c:.0f}")
print(f"Bracket/tau_c for 1H = {bracket(gamma_H, tau_c)/tau_c:.3f}")
print(f"Bracket/tau_c for 13C = {bracket(gamma_C, tau_c)/tau_c:.3f}")
print(f"Mean moment, Curie law = {curie_moment/mu_B:.4f} Bohr magnetons")
print(f"Mean moment, Boltzmann sum = {boltzmann_moment/mu_B:.4f} Bohr magnetons")
print(f"Squared mean / mean square of S_z = {mean_square_share:.4f}")
print(f"1H blind radius, formula = {r_H/angstrom:.2f} angstrom")
print(f"1H blind radius, root search = {search_H/angstrom:.2f} angstrom")
print(f"13C blind radius, formula = {r_C/angstrom:.2f} angstrom")
print(f"13C blind radius, root search = {search_C/angstrom:.2f} angstrom")
print(f"1H blind radius = {r_H*1e9:.3f} nm")
print(f"13C blind radius = {r_C*1e9:.3f} nm")
for name, gamma, radius in (("1H", gamma_H, r_H), ("13C", gamma_C, r_C)):
    print(f"{name} fluctuating-spin width at its edge = "
          f"{spin_rate(gamma, tau_c, radius)/np.pi:.2f} Hz")
    print(f"{name} Curie width at its edge = "
          f"{curie_rate(gamma, tau_r, radius)/np.pi:.2f} Hz")
print(f"Ideal radius ratio k^(1/3) = {ideal_ratio:.4f}")
print(f"Slow-limit ratio (tau 1 us), root search = {slow_ratio:.4f}")
print(f"Fast-limit ratio (tau 5 ps), root search = {fast_ratio:.4f}")
print(f"Actual radius ratio = {actual_ratio:.4f}")
print(f"Upper bound of radius ratio = {upper_ratio:.4f}")
print(f"Bound / ideal ratio = {upper_ratio/ideal_ratio:.4f}")
print(f"omega_H tau at the bound = {worst_phase:.3f}")
print(f"Actual volume ratio = {actual_ratio**3:.4f}")
print(f"Share of 1H-blind volume seen by 13C = {100*(1-actual_ratio**3):.1f} %")
print(f"13C extra width at the 1H edge = {total_width(gamma_C, r_H):.2f} Hz")
print(f"1H extra width at the 13C edge = {total_width(gamma_H, r_C):.0f} Hz")
print(f"1H extra width at 0.80 r_H = {total_width(gamma_H, 0.80*r_H):.1f} Hz")
print(f"1H extra width at 1.25 r_H = {total_width(gamma_H, 1.25*r_H):.1f} Hz")
print(f"Radius factor for doubled allowed width = {double_ratio:.4f}")
print(f"Equal-ppm 13C allowed width = {k*width_limit:.2f} Hz")
print(f"Equal-ppm 13C blind radius = {r_C_ppm/angstrom:.2f} angstrom")
print(f"Equal-ppm radius ratio = {ppm_ratio:.4f}")
print(f"Equal-ppm ideal ratio k^(1/6) = {k**(1/6):.4f}")
print(f"Weak-field product, 1H at its edge = {weakness(gamma_H, r_H):.1e}")
print(f"Weak-field product, 13C at its edge = {weakness(gamma_C, r_C):.1e}")
print("every check passed")
```

Running it gives:

```
Electron spin S = 2.5, g = 2.0
Field B0 = 14.0 T
Temperature = 300 K
Tumbling time tau_r = 10.0 ns
Electron relaxation time T_e = 2.5 ns
Combined correlation time tau_c = 2.00 ns
Allowed extra full width = 50 Hz
13C moment (input) = 0.7024 nuclear magnetons
gamma 1H = 2.6752e+08 rad/s/T
gamma 13C = 6.7282e+07 rad/s/T
gamma ratio k = 0.2515
omega_H tau_c = 7.491
omega_C tau_c = 1.884
omega_S tau_c = 4925
Bracket/tau_c for 1H = 4.053
Bracket/tau_c for 13C = 4.659
Mean moment, Curie law = 0.3657 Bohr magnetons
Mean moment, Boltzmann sum = 0.3648 Bohr magnetons
Squared mean / mean square of S_z = 0.0115
1H blind radius, formula = 14.09 angstrom
1H blind radius, root search = 14.09 angstrom
13C blind radius, formula = 9.09 angstrom
13C blind radius, root search = 9.09 angstrom
1H blind radius = 1.409 nm
13C blind radius = 0.909 nm
1H fluctuating-spin width at its edge = 47.32 Hz
1H Curie width at its edge = 2.68 Hz
13C fluctuating-spin width at its edge = 47.64 Hz
13C Curie width at its edge = 2.36 Hz
Ideal radius ratio k^(1/3) = 0.6312
Slow-limit ratio (tau 1 us), root search = 0.6312
Fast-limit ratio (tau 5 ps), root search = 0.6312
Actual radius ratio = 0.6454
Upper bound of radius ratio = 0.6673
Bound / ideal ratio = 1.0571
omega_H tau at the bound = 2.294
Actual volume ratio = 0.2688
Share of 1H-blind volume seen by 13C = 73.1 %
13C extra width at the 1H edge = 3.61 Hz
1H extra width at the 13C edge = 692 Hz
1H extra width at 0.80 r_H = 190.7 Hz
1H extra width at 1.25 r_H = 13.1 Hz
Radius factor for doubled allowed width = 0.8909
Equal-ppm 13C allowed width = 12.57 Hz
Equal-ppm 13C blind radius = 11.45 angstrom
Equal-ppm radius ratio = 0.8123
Equal-ppm ideal ratio k^(1/6) = 0.7945
Weak-field product, 1H at its edge = 5.4e-04
Weak-field product, 13C at its edge = 5.1e-04
every check passed
```
